# Donor density from the capacitance of a thin depleted passive oxide

To turn a capacitance sweep on a passive film into a donor density, one must first decide which stretch of potential to fit. In a uniformly doped n-type film under depletion, the inverse squared capacitance rises linearly with potential, and for a known permittivity its slope gives the density. In a thin film that line ends when the depletion layer approaches the metal, and a fit carried past the end returns a number that is no longer the donor density. The film thickness and the screening length set how wide the depletion layer may grow before the fit must stop.

Take a uniform n-type oxide of fixed thickness $L$ and permittivity $\varepsilon$, with the electrolyte at $x=0$ and the metal at $x=L$. The donors, of density $N$, are all ionised, and there are no deep or surface states. The electrons are in equilibrium with the metal, none cross into the electrolyte, and holes are absent. The metal contact is neutral: the electron density there equals $N$. The electrostatic potential $\phi$ is measured from this contact, so $\phi(L)=0$ and $\phi(0)=-\psi$, where $\psi>0$ is the band bending in depletion. With $q$ the elementary charge, $V_T=k_BT/q$ and Boltzmann statistics, the electron density is $Ne^{\phi/V_T}$, and Poisson's equation reads

$$\phi''=-\frac{qN}{\varepsilon}\left(1-e^{\phi/V_T}\right).$$

Setting $s=-\phi/V_T$ gives

$$L_D^2s''=1-e^{-s},\qquad L_D^2=\frac{\varepsilon V_T}{qN},$$

which defines the Debye length $L_D$.

Suppose first that part of the film stays neutral, with $s=s'=0$ there. Multiplying by $2s'$ makes both sides total derivatives, and integrating from the neutral part outwards gives

$$L_D^2s'^2=2\left(s-1+e^{-s}\right).$$

By Gauss's law, the charge per area $Q$ in the oxide and metal together is $\varepsilon\phi'(0)=-\varepsilon V_Ts'(0)$. It is positive, and ions in the electrolyte balance it. Since $\varepsilon^2V_T^2/L_D^2=\varepsilon qNV_T$,

$$Q^2=2\varepsilon qN\left[\psi-V_T\left(1-e^{-\psi/V_T}\right)\right].$$

The oxide capacitance is $C_{sc}=dQ/d\psi$. Differentiating the last line gives $2QC_{sc}=2\varepsilon qN(1-e^{-\psi/V_T})$, hence

$$\frac1{C_{sc}^2}=\frac{Q^2}{(\varepsilon qN)^2(1-e^{-\psi/V_T})^2}
=\frac{2\left[\psi-V_T(1-e^{-\psi/V_T})\right]}{\varepsilon qN(1-e^{-\psi/V_T})^2}.$$

Near flat band the bracket tends to $\psi^2/(2V_T)$ and the capacitance to $\varepsilon/L_D$. The slope of the inverse squared capacitance starts at a third of its later value, so the plot is curved there. For $\psi\gg V_T$ the exponentials vanish:

$$\frac1{C_{sc}^2}=\frac{2(\psi-V_T)}{\varepsilon qN}.$$

Define the depletion width by $W=\varepsilon/C_{sc}$. In this limit $Q=\varepsilon qN/C_{sc}=qNW$ and $\psi=V_T+qNW^2/(2\varepsilon)$. A small rise in potential uncovers donors at the depletion edge, a distance $W$ from the electrolyte. This is why the slope counts donors.

The measured potential also includes the drop across the Helmholtz layer in the electrolyte, taken as a constant capacitance $C_H$. Let $U$ be the electrode potential measured from flat band. Then

$$U=\psi+\frac{Q}{C_H},\qquad \frac1C=\frac1{C_{sc}}+\frac1{C_H}.$$

Because $dU=dQ/C$ and $d\psi=dQ/C_{sc}$, we have $d\psi/dU=C/C_{sc}$. The term $1/C_H$ is constant, so

$$\frac{d(C^{-2})}{dU}=\frac2C\,\frac{d(1/C_{sc})}{d\psi}\,\frac{C}{C_{sc}}
=\frac{d(C_{sc}^{-2})}{d\psi}.$$

The slope is therefore unchanged by any constant series capacitance, whatever the relation between $Q$ and $\psi$. The intercept does move. Squaring the series sum and using $1/C_{sc}=Q/(\varepsilon qN)$ in the cross term,

$$\frac1{C^2}=\frac{2(\psi-V_T)}{\varepsilon qN}+\frac{2Q}{\varepsilon qNC_H}+\frac1{C_H^2}
=\frac{2(U-V_T)}{\varepsilon qN}+\frac1{C_H^2}.$$

The line meets the axis at $U_0=V_T-\varepsilon qN/(2C_H^2)$, and the flat-band potential is the measured intercept minus $U_0$. From the slope one defines an apparent density

$$N_{app}=\frac{2}{\varepsilon q\,d(C^{-2})/dU},$$

which equals $N$ on the straight part.

At high enough potential, electrons remain only in a thin layer at the metal contact. With that layer neglected, the whole film is depleted and the donor charge cannot grow any further. Poisson's equation is then $\phi''=-qN/\varepsilon$, so $\phi'=(Q-qNx)/\varepsilon$, and integrating across the film gives

$$\psi=\frac{QL}{\varepsilon}-\frac{qNL^2}{2\varepsilon},\qquad
Q=\frac{\varepsilon\psi}{L}+\frac{qNL}{2},\qquad C_{sc}=\frac{\varepsilon}{L}.$$

The donors add a constant to $Q$, which differentiation removes. Added charge now sits on the metal, and the film acts as a plain dielectric with $1/C=L/\varepsilon+1/C_H$. The slope is zero and $N_{app}$ diverges. The straight line and the plateau, both extrapolated, meet where $W=L$:

$$\psi_L=V_T+\frac{qNL^2}{2\varepsilon},\qquad U_L=\psi_L+\frac{qNL}{C_H}.$$

The position of this corner still depends on $N$, although the plateau slope does not.

The condition $W<L$ is not strict enough, because the depletion edge is not sharp. Where $s$ is small, $L_D^2s''=s$, and the potential decays into the neutral oxide as $e^{-x/L_D}$. When this tail reaches the metal, the contact holds $s=0$ but lets a field remain. Write $g=-L_Ds'(L)$, $v=\psi/V_T$ and $w=\sqrt{2(v-1)}$; from here to the end of this estimate $W$ means $L_Dw$, the width in a thick film. Near the contact $s=g\sinh[(L-x)/L_D]$. Its growing part must match the tail of the thick-film solution, which for $v\gg1$ keeps its shape and moves with $W$. To leading order, therefore,

$$g=A\,e^{-(L-W)/L_D},\qquad \frac{dg}{dv}=g\frac{dw}{dv}=\frac gw,$$

with $A$ a pure number. The first integral now starts from $g^2$ instead of zero, so the scaled surface field $p=-L_Ds'(0)$ obeys $p^2=w^2+g^2$. Differentiating, $p\,dp/dv=1+g^2/w$. Since $C_{sc}=(\varepsilon/L_D)\,dp/dv$,

$$\frac{\varepsilon^2}{L_D^2C_{sc}^2}=\frac{w^2+g^2}{(1+g^2/w)^2}\simeq w^2+g^2-2wg^2.$$

The derivatives with respect to $v$ of the three terms are $2$, $2g^2/w$ and $-(2g^2/w+4g^2)$. They add up to $2(1-2g^2)$, against $2$ for a thick film, so

$$\frac{N_{app}}N\simeq1+2A^2e^{-2(L-W)/L_D}.$$

The error is positive and, while it is small, grows by roughly a factor $e^2$ for each Debye length by which the edge nears the metal.

For a worked case take $\varepsilon=50\,\varepsilon_0$, $N=5.00\times10^{19}\ \mathrm{cm^{-3}}$, $L=15.0$ nm, $C_H=20.0\ \mathrm{\mu F/cm^2}$ and 298.15 K. Then $V_T=25.69$ mV and $L_D=1.19$ nm. In SI units $\varepsilon qN=3.546\times10^{-3}$, so the expected slope is $2/(3.546\times10^{-3})=564\ \mathrm{m^4F^{-2}V^{-1}}$, or $0.0564\ \mathrm{cm^4\mu F^{-2}V^{-1}}$. The corner lies at $\psi_L=2.06$ V. The Helmholtz layer then carries another 0.60 V, which puts $U_L$ at 2.66 V.

The numerical output gives the solution of the full nonlinear equation for this finite film. Between $U=0.521$ V and 1.294 V the inverse squared capacitance rises from 0.03041 to $0.07401\ \mathrm{cm^4/\mu F^2}$. The slope is $0.04360/0.773=0.0564$, as expected. A fit from 0.52 to 1.66 V returns $5.003\times10^{19}\ \mathrm{cm^{-3}}$. Its intercept is $-19.2$ mV, against the predicted $25.7-44.3=-18.6$ mV.

The upper end of that fit has the edge three Debye lengths from the metal, at $W=11.43$ nm, where $N_{app}$ is 0.8% too high. Scaling this error by the exponential law to $\psi=1.50$ V, where $L-W=1.87L_D$, predicts $0.79\%\times e^{2(3-1.87)}\approx7.6\%$. The full solution gives 6.3%, so the leading-order law has the right size even there. At $\psi_L$ itself $N_{app}$ is already $2.25N$. A film twice as thick, with all other parameters and the band bending unchanged, gives $1.000N$ at that point, which shows that the thickness causes the break.

At $U=3.63$ V the capacitance is $2.581\ \mathrm{\mu F/cm^2}$, within 0.4% of the plateau value 2.572, and the local slope would imply $1.3\times10^{21}\ \mathrm{cm^{-3}}$. A single line fitted from 1.42 to 3.63 V gives $8.9\times10^{19}\ \mathrm{cm^{-3}}$, 78% too high, with $R^2=0.90$. As a mathematical limit, the band bending was also set to $5\psi_L=10.3$ V for densities $N$ and $N/2$. Both oxide capacitances agreed with $\varepsilon/L$ to within one part in a thousand.

A lower donor density brings down the upper end of the usable window in two ways, while with Boltzmann statistics the lower end stays at about seven thermal voltages of band bending if the local slope is to be right within about 1%. At $10^{19}\ \mathrm{cm^{-3}}$, with $L$ and $\varepsilon$ held fixed, $qNL^2/(2\varepsilon)$ falls from 2.04 to 0.41 V while $L_D$ rises to 2.67 nm. Keeping three Debye lengths clear leaves $W<7.0$ nm, or $\psi<0.026+0.407(7.0/15)^2\approx0.11$ V. That is little more than four thermal voltages, where the exponential terms still make $N_{app}$ about 8% too high. The upper limit lies below the lower one, so this film has no stretch that gives the density within 1%.

A straight plot does not by itself prove that donors are being counted. Consider a donor-free film that thickens during the sweep at a rate $a=dL/dU$, slowly enough that the ac signal sees a fixed thickness. From $1/C=L/\varepsilon+1/C_H$,

$$\frac{d(C^{-2})}{dU}=\frac{2a}{\varepsilon C},\qquad N_{app}=\frac{C}{qa}.$$

With $a=2.5$ nm/V and growth from 15.0 to 17.5 nm over 1 V, the mid-sweep capacitance is $2.398\ \mathrm{\mu F/cm^2}$. The false density is $0.02398/(1.602\times10^{-19}\times2.5\times10^{-9})=5.99\times10^{25}\ \mathrm{m^{-3}}$, or $5.99\times10^{19}\ \mathrm{cm^{-3}}$. The plot has $R^2=0.9997$. An independent thickness can separate the two cases: after $1/C_H$ is subtracted from $1/C$, the length $\varepsilon/C_{sc}$ equals $L$ throughout in the growing dielectric, whereas in the depleting film it starts well below $L$ and approaches it only near full depletion. This check needs reliable values of $\varepsilon$ and $C_H$.

The permittivity may also fall at high field. Model this by a field $F=D/\varepsilon+\beta D^3$, with $D=qN(W-x)$ in a sharp depletion layer. Integration over the layer gives

$$\psi=\frac{qNW^2}{2\varepsilon}+\frac{\beta(qN)^3W^4}{4}.$$

Since $dQ=qN\,dW$, the inverse capacitance is

$$\frac1{C_{sc}}=\frac1{qN}\frac{d\psi}{dW}=\frac W\varepsilon+\beta(qN)^2W^3.$$

Dividing $d(C_{sc}^{-2})/dW$ by $d\psi/dW=qN/C_{sc}$, and writing $D_s=qNW$,

$$\frac{d(C_{sc}^{-2})}{d\psi}=\frac2{qN}\left(\frac1\varepsilon+3\beta D_s^2\right),\qquad
\frac{N_{app}}N=\frac1{1+3\varepsilon\beta D_s^2}.$$

For an assumed $\beta=10^{10}\ \mathrm{V\,m^5/C^3}$ this effect alone would make the local density read 10% low at $W=11.43$ nm and 16% low at $W=L$. In this example the effect exceeds the 0.8% thickness error at the end of the window and has the opposite sign.

The parameters lie in the regime of anodic titanium dioxide on titanium, but they are rough, and the permittivity of such films depends strongly on their structure. At 2.5 nm/V a 15 nm film corresponds to about 6 V of growth, so a sweep ending at 3.6 V should leave its thickness nearly fixed. Consistently, the peak field at the end is 3.3 MV/cm, below the 4.0 MV/cm implied by the growth rate. Real films can break the assumption of an ideal, frequency-independent capacitance on a known area. Since $N_{app}\propto C^2$, a capacitance overstated by 10% throughout, from roughness or from the circuit model, raises the density by 21%. Since $N_{app}\propto1/\varepsilon$ at a given slope, using a permittivity of 25 in place of 50 doubles it.

Boltzmann statistics are also strained here. For an effective mass equal to the free-electron mass, a rough choice, the donor density is twice the band's effective density of states. Let $P$ be the electron pressure and $n$ the electron density. Force balance requires $dP/d\phi=qn$, and the first integral becomes $Q^2=2\varepsilon[qN\psi-P_0+P_s]$, with $P_0$ the pressure in the neutral oxide and $P_s$ that at the surface. In depletion $P_s$ vanishes, and $QC_{sc}=\varepsilon qN$ as before. The slope is thus unchanged, while $P_0/(qN)=34.5$ mV replaces $V_T$ in the intercept. The screening length rises to 1.54 nm, and three such lengths move the suggested limit from $W=11.4$ to 10.4 nm.

The model lets no electrons cross into the electrolyte, and the depletion barrier alone does not guarantee this. With the depletion edge taken as sharp, the barrier for an electron at the neutral band edge is $q\psi(1-x/W)^2$, so the semiclassical tunnelling exponent is

$$\frac2\hbar\int_0^W\sqrt{2mq\psi}\left(1-\frac xW\right)dx=\frac{W\sqrt{2mq\psi}}{\hbar}.$$

It is 26.9 at $\psi=0.5$ V, a transmission factor of $2\times10^{-12}$. Because $W\propto\sqrt\psi$ when $V_T$ is neglected, the exponent scales as $\psi$ and falls to about 16 at 0.3 V, the lower end of the fit. The smooth Poisson-Boltzmann profile adds a tail to the barrier and raises the two exponents to about 32 and 21. These values are not an estimate of the total leakage, because thermally excited electrons meet a lower and thinner barrier. Even passage over its top carries a Boltzmann factor $e^{-\psi/V_T}$ of $3.5\times10^{-9}$ at 0.5 V, well above the band-edge transmission. Whether a current flows also depends on whether the electrolyte offers states that accept electrons or, at high potential, can itself give electrons to the film. Defects can add further paths. Holes are a smaller concern in this ideal film. With a gap of 3.2 eV, a hole mass equal to the electron mass assumed above, and holes in equilibrium with the metal, the surface hole density at the end of the sweep is about $5\times10^{13}\ \mathrm{cm^{-3}}$, a millionth of $N$.

A more basic limit is the smooth donor charge itself. The mean donor spacing $N^{-1/3}$ is 2.7 nm, larger than the screening length with either statistics, so the depletion edge of a real film would be uneven on the scale that sets the three-length margin. The sub-percent agreement above describes the continuum model. For a real film the margin is a guide to where the fit should stop, and the density carries the larger uncertainties of permittivity, area and field dependence. The margin was also derived for uniform, fully ionised donors without deep states; a film with a doping profile or with slow states can bend the plot well before the edge nears the metal.

## Values computed for the example and the checks

```
INPUTS (rough, anodic TiO2 regime)
relative permittivity 50; temperature 298.15 K
donor density N = 5.00e+19 cm^-3; thickness L = 15.0 nm
Helmholtz capacitance = 20.0 uF/cm2
growth = 2.50 nm/V; gap = 3.2 eV
effective mass = 1.0 electron masses
nonlinearity beta = 1.0e+10 V m^5/C^3
SCALES (potentials from flat band)
thermal voltage = 25.69 mV; Debye length = 1.192 nm
slope 2/(eps q N) = 0.05639 cm^4/uF^2 per V
predicted intercept U_0 = -18.64 mV
full depletion: psi_L = 2.061 V, U_L = 2.662 V
edge 3 Debye lengths from metal: W = 11.43 nm
  there psi = 1.207 V, U = 1.664 V
  there local N_app/N = 1.0079
at psi_L: N_app/N = 2.247; film 2L: 1.0000
oxide plateau eps/L = 2.951 uF/cm2
total plateau C = 2.572 uF/cm2
SWEEP: psi (V), U (V), C (uF/cm2), 1/C^2 (cm^4/uF^2), N_app (cm^-3)
  0.30  0.521  5.735  0.03041  5.001e+19
  0.60  0.919  4.348  0.05288  5.000e+19
  0.90  1.294  3.676  0.07401  5.003e+19
  1.20  1.656  3.255  0.09440  5.038e+19
  1.50  2.011  2.963  0.11390  5.315e+19
  1.80  2.361  2.765  0.13079  6.785e+19
  2.10  2.708  2.654  0.14197  1.238e+20
  2.50  3.169  2.597  0.14824  4.021e+20
  2.90  3.628  2.581  0.15010  1.317e+21
FITS
U = 0.521 to 1.664 V: N = 5.003e+19 cm^-3
  intercept = -19.21 mV, R^2 = 1.000000
U = 1.416 to 3.628 V: N = 8.907e+19 cm^-3
  R^2 = 0.8994
donor-free film growing over 1 V: N = 5.986e+19 cm^-3
  R^2 = 0.999666, mid-sweep C = 2.398 uF/cm2
NEGLECTED EFFECTS
falling permittivity, N_app/N at W = 11.43 nm: 0.900
  at W = L: 0.839
band density of states = 2.49e+19 cm^-3; N/Nc = 2.01
degenerate offset replacing V_T = 34.5 mV
degenerate screening length = 1.54 nm
tunnelling at psi = 0.5 V: width 7.43 nm, exponent 26.9
  transmission factor = 2.0e-12
surface holes at sweep end = 5.3e+13 cm^-3
peak field at sweep end = 3.29 MV/cm
growth field = 4.00 MV/cm
mean donor spacing N^(-1/3) = 2.71 nm
```
